Coupling coefficient of a corrugated waveguide grating

A guided wave of vacuum wavelength λ runs along z in a ridge whose sidewalls carry a periodic corrugation. The coupling coefficient κ measures, per unit length, how strongly the corrugation turns the forward wave into the backward wave. For a rectangular profile this page derives

κ = 2 dn |sin(mπD)| / (mλ), with λ = 2 n_eff Λ / m at the Bragg condition.

Here Λ is the period, D the duty cycle (tooth length divided by period, 0 < D < 1), m the grating order, n_eff the effective index of the averaged guide, and dn the effective-index step between tooth and gap.


1. Premises and conventions

P1. The time factor is exp(−iωt), so exp(+iβz) with β > 0 travels towards +z. The vacuum wave number is k = 2π/λ.

P2. The guide is passive, with a real relative permittivity ε(x,y,z). The field is described by one scalar component E that obeys

∂²E/∂x² + ∂²E/∂y² + ∂²E/∂z² + k² ε E = 0.

P3. The permittivity varies with z only inside a grating region G of the cross-section. For a laterally coupled grating, G consists of the two strips at the sidewalls that the teeth sweep out, and the teeth on both sides are aligned. In G the refractive index is n_a in a tooth and n_b in a gap, with n_a > n_b.

P4. One guided mode is kept. Coupling to other guided modes and to radiation modes is set to zero, so diffraction loss is outside the model.

P5. The ratios dn/n_eff and (β − mπ/Λ)/β are small and of the same order η. The coupling is calculated to first order in η.


2. Reduction to one dimension

Let s(z) be 1 in a tooth and 0 in a gap. Its average over a period is D. In G the permittivity is therefore

ε = n_b² + (n_a² − n_b²) s(z) = [D n_a² + (1 − D) n_b²] + (n_a² − n_b²)[s(z) − D].

The first bracket is the average along z. Together with the permittivity outside G it defines the averaged guide ε_av(x,y). The second term has zero average along z.

Let ψ(x,y) be the real mode function of the averaged guide:

∂²ψ/∂x² + ∂²ψ/∂y² + k² ε_av ψ = k² n_eff² ψ, with ∫ψ² dx dy = 1.

By P4 we put E = ψ(x,y) u(z) into the wave equation, multiply by ψ and integrate over the cross-section. The transverse derivatives and ε_av combine to k² n_eff². The periodic term contributes the integral of ψ² over G, which we call

Γ = ∫_G ψ² dx dy.

The result is

u″ + k² { n_eff² + Γ (n_a² − n_b²)[s(z) − D] } u = 0.   (1)

The curly bracket is the square of a local effective index. Its values n_t in a tooth and n_g in a gap satisfy

n_t² − n_g² = (n_t − n_g)(n_t + n_g) = Γ (n_a² − n_b²).

To lowest order n_t + n_g = 2 n_eff. The index step is therefore, to first order,

dn = Γ (n_a² − n_b²) / (2 n_eff).   (2)

From here on, dn denotes the right-hand side of (2). With β = k n_eff, equation (1) becomes

u″ + { β² + 2kβ dn [s(z) − D] } u = 0.   (3)


3. Fourier components of the rectangular profile

Put z = 0 at the centre of a tooth and let K = 2π/Λ. Then s(z) = Σ c_q exp(iqKz), summed over all integers q, with

c_q = (1/Λ) ∫ exp(−iqKz) dz, taken from −DΛ/2 to +DΛ/2.

The imaginary part of the integrand is odd and integrates to zero. The real part gives, for q ≠ 0,

c_q = 2 sin(qKDΛ/2) / (qKΛ) = sin(πqD) / (πq).   (4)

For q = 0 the integral gives c_0 = D, which cancels the −D in (3). The coefficients are real and c_(−q) = c_q.


4. Coupled-wave equations

The harmonic q = m changes a wave number by mK. It connects the backward wave to the forward wave when 2β is close to mK. We therefore choose the reference wave number

β_B = mK/2 = mπ/Λ

and define the detuning δ = β − β_B. The field is written as

u = A(z) exp(iβ_B z) + B(z) exp(−iβ_B z) + other harmonics.

The second derivative of the first term is

(A″ + 2iβ_B A′ − β_B² A) exp(iβ_B z),

and that of the second term is

(B″ − 2iβ_B B′ − β_B² B) exp(−iβ_B z).

Three simplifications follow from P5.

a) A and B change at a rate of order ηβ_B. Thus A′ is of first order and A″ of second order, and likewise for B. The second derivatives are dropped.

b) β² − β_B² = (β − β_B)(β + β_B) = 2β_B δ to first order.

c) The other harmonics have wave numbers p = ±β_B + qK with |p| ≠ β_B. Equation (3) ties their amplitudes to A and B through

(β² − p²) a_p = −2kβ dn × (Fourier coefficients times A and B),

to lowest order. Since β² − p² stays different from zero as η goes to zero, a_p is of first order. Its action back on A and B carries another factor dn and is of second order. It is dropped.

Two products remain. The harmonic q = +m turns B exp(−iβ_B z) into a term with exp(+iβ_B z). The harmonic q = −m turns A exp(iβ_B z) into a term with exp(−iβ_B z). We set the coefficients of the two exponentials to zero separately, which is sufficient for (3) to hold to this order:

2iβ_B A′ + 2β_B δ A + 2kβ dn c_m B = 0,
−2iβ_B B′ + 2β_B δ B + 2kβ dn c_m A = 0.

In the terms that already contain dn, β may be replaced by β_B. Division by 2iβ_B and −2iβ_B gives

A′ = iδ A + iσ B,
B′ = −iδ B − iσ A, with σ = k dn c_m.   (5)

The coupling coefficient is the modulus κ = |σ|. Inserting k = 2π/λ and (4),

κ = (2π/λ) dn |sin(mπD)| / (mπ) = 2 dn |sin(mπD)| / (mλ).   (6)

Moving the origin of z multiplies the Fourier coefficients by phase factors and leaves this modulus unchanged.


5. Bragg condition and meaning of κ

Differentiating the first line of (5) and inserting both lines gives

A″ = iδ(iδA + iσB) + iσ(−iδB − iσA) = (κ² − δ²) A.

The terms in B cancel. For |δ| < κ the amplitudes are sums of growing and decaying exponentials with the rate √(κ² − δ²). This rate is largest at δ = 0, where it equals κ. The condition δ = 0 reads 2πn_eff/λ = mπ/Λ, hence

λ = 2 n_eff Λ / m.   (7)

Now let the grating occupy 0 < z < L, and let the uniform averaged guide continue on both sides. To leading order A and B are then continuous at the ends. A wave enters at z = 0 and none enters at z = L, so B(L) = 0. For δ = 0 and σ ≠ 0 the solution of (5) is

A(z) = A(0) cosh[κ(L − z)] / cosh(κL),
B(z) = i(κ/σ) A(0) sinh[κ(L − z)] / cosh(κL).

The power reflectance at the Bragg condition is

|B(0)/A(0)|² = tanh²(κL).   (8)


6. Two special profiles

Sinusoidal profile. Let the local effective index be n_eff + n1 cos(Kz), with n1 > 0 and n1/n_eff of order η. To first order its square is n_eff² + 2n_eff n1 cos(Kz). Comparison with (3) shows that n1 cos(Kz) takes the place of dn[s(z) − D]. The Fourier coefficient of cos(Kz) at q = ±1 is 1/2, so for m = 1

κ = k n1/2 = π n1/λ.

For m > 1 the cosine has no harmonic q = m, and the first-order coupling vanishes.

Third-order rectangular profile. For m = 3 equation (6) becomes κ = 2 dn |sin(3πD)| / (3λ). At fixed dn it vanishes at D = 1/3 and D = 2/3. It reaches its largest value, 2 dn/(3λ), at D = 1/6, 1/2 and 5/6.


7. Check without the two-wave approximation

For a rectangular profile, equation (1) describes alternating layers of index n_t and n_g, with

n_t² = n_eff² + 2n_eff dn (1 − D),
n_g² = n_eff² − 2n_eff dn D.

Within a layer of index n and thickness d, the pair (u, u′/k) is carried across by the matrix with rows

(cos φ, sin φ / n) and (−n sin φ, cos φ), where φ = knd.

Both u and u′ are continuous at the interfaces, so the matrix of one period is the product of two such matrices. Half its trace is

T = cos φ_t cos φ_g − ½ (n_t/n_g + n_g/n_t) sin φ_t sin φ_g.

Choose the wavelength so that φ_t + φ_g = mπ. To first order this is the Bragg condition (7), because D n_t + (1 − D) n_g = n_eff to that order. With sin φ_g = −(−1)^m sin φ_t, the half-trace becomes

T = (−1)^m { 1 + [(n_t − n_g)² / (2 n_t n_g)] sin² φ_t }.

The period matrix has determinant 1, so its eigenvalues are (−1)^m exp(±γΛ) with cosh(γΛ) = |T|. Using cosh(x) − 1 = 2 sinh²(x/2),

sinh(γΛ/2) = (n_t − n_g) |sin φ_t| / (2 √(n_t n_g)).   (9)

For small dn the left side tends to γΛ/2, φ_t tends to mπD, and √(n_t n_g) tends to n_eff. Thus γΛ = dn |sin(mπD)| / n_eff to first order. Inserting Λ = mλ/(2n_eff) from (7) gives γ = 2 dn |sin(mπD)| / (mλ), in agreement with (6).


8. Illustration: third-order GaN ridge grating at 405 nm

Take a laterally coupled grating of order m = 3 on a GaN ridge, with duty cycle D = 0.55 and length L = 0.4 mm. The optical data are assumed parameters of a model ridge: tooth index n_a = 2.5, index of the dielectric filling the gaps n_b = 2.0, effective index n_eff = 2.48, and mode fraction Γ = 0.005 in the two sidewall strips together. The results below belong to this model.

Step 1, period. From (7),
Λ = 3λ/(2n_eff) = 245.0 nm.
A tooth is DΛ = 135 nm long and a gap (1 − D)Λ = 110 nm.

Step 2, index step. From (2),
dn = Γ(n_a² − n_b²)/(2n_eff) = 0.00227.
The ratio dn/n_eff is 9.15 × 10⁻⁴, which is below one hundredth, in line with P5.

Step 3, duty-cycle factor.
|sin(3πD)| = 0.891.

Step 4, coupling coefficient. From (6),
κ = 2 dn |sin(3πD)| / (3λ) = 33.3 cm⁻¹.
The layer formula (9) gives γ = 33.2 cm⁻¹ for the same period, which agrees with κ within 1 percent.

Step 5, reflectance. The product κL is 1.33. By (8) the grating reflects the fraction tanh²(κL) = 0.756 of the incident modal power at the Bragg condition.